# Interface-polarisation term in roughness scattering at a Si/HfO2 contact

## Statement

Silicon fills the half-space $z>0$ and the oxide fills $z<0$. Their permittivities are $\varepsilon_s=\kappa_s\varepsilon_0$ and $\varepsilon_{ox}=\kappa_{ox}\varepsilon_0$. The interface is displaced to $z=\Delta(\mathbf r)=\sum_{\mathbf q}\Delta_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}$, so a positive $\Delta$ pushes the oxide into the silicon. The charge $e$ is positive, and electron potential energies are used throughout. With

$$\lambda=\frac{\varepsilon_s-\varepsilon_{ox}}{\varepsilon_s+\varepsilon_{ox}},\qquad eE_s=\frac{e^2(N_{dep}+N_s)}{\varepsilon_s},$$

the bare intrasubband element for a Fang–Howard subband, $\zeta^2=\tfrac12 b^3z^2e^{-bz}$, is $U_{\mathbf q}=\Delta_{\mathbf q}G(q)$, where

$$G(q)=\frac{e^2}{\varepsilon_s}\left(N_{dep}+\tfrac12N_s\right)+\lambda\,\frac{e^2}{\varepsilon_s}\left(N_{dep}+N_s\right)\left(1+\frac qb\right)^{-3}.$$

The first term is the Prange–Nee element and the second is Ando's polarisation correction. The element that scatters electrons is the whole sum divided by the screening function:

$$U^{tot}_{\mathbf q}=\frac{\Delta_{\mathbf q}G(q)}{s(q)},\qquad s(q)=1+v(q)\rho_2,\qquad v(q)=\frac{e^2}{2\varepsilon_sq}F(q/b),$$

$$F(x)=\frac{8+9x+3x^2}{8(1+x)^3}+\frac{\lambda}{(1+x)^6},\qquad \rho_2=\frac{g_vm}{\pi\hbar^2}.$$

Here $v(q)$ is the interaction between electrons in the subband and $\rho_2$ is their density of states, including spin.

**Premises.**

- One subband is occupied, in $g_v$ equivalent valleys with isotropic in-plane mass $m$, at zero temperature.
- The barrier is impenetrable, the oxide is a half-space, and the interface carries no fixed charge.
- The depletion charge lies beyond the inversion layer.
- The roughness is treated to first order.
- The unperturbed Hartree potential is held fixed in space while the wall moves. The electrons respond through their sheet density, with the profile $\zeta^2$ kept.
- The image potential of a single electron is left out of the subband potential.

## Model values

The silicon permittivity is the compiled value at 300 K listed by the Ioffe Institute. All other entries are assumed parameters of a model contact, in which the oxide stands for HfO2.

| Quantity | Value |
|---|---|
| $\kappa_s$ (compiled) | 11.7 |
| $\kappa_{ox}$ (assumed) | 20 |
| $N_s$ (assumed) | 5 × 10¹² cm⁻² |
| $N_{dep}$ (assumed) | 10¹² cm⁻² |
| $b$ (assumed) | 1.8 nm⁻¹ |
| $m/m_e$ (assumed) | 0.2 |
| $g_v$ (assumed) | 2 |
| rms roughness $\Delta_{rms}$ (assumed) | 0.3 nm |
| correlation length $\Lambda$ (assumed) | 1.5 nm |

These values give $\lambda=$ −0.262. The polarisation term is therefore negative and opposes the Prange–Nee term. An oxide with $\varepsilon_{ox}<\varepsilon_s$ would give it the opposite sign.

The Fermi wavevector is $k_F=\sqrt{2\pi N_s/g_v}=$ 0.396 nm⁻¹. At $q=k_F$ the Prange–Nee term is 54.1 meV/nm, the polarisation term is −13.4 meV/nm, and their sum is $G(k_F)=$ 40.8 meV/nm.

## A wrong attempt

**This attempt is wrong, and so is its mobility.**

The displaced interface changes the subband energy by $\Delta_{\mathbf q}G(q)$. Both parts of $G$ have been included, with the reversed sign of $\lambda$. The attempt therefore sets

$$U^{tot}_{\mathbf q}=\Delta_{\mathbf q}G(q)\qquad\text{(wrong)}$$

and puts this into the momentum relaxation rate on the Fermi circle:

$$\frac1\tau=\frac{m}{\pi\hbar^3}\int_0^\pi(1-\cos\theta)\,W(q)\,G(q)^2\,d\theta,\qquad q=2k_F\sin\frac\theta2\qquad\text{(wrong)}.$$

For the Gaussian autocorrelation $\Delta_{rms}^2e^{-r^2/\Lambda^2}$, the power spectrum is $W(q)=\pi\Delta_{rms}^2\Lambda^2e^{-q^2\Lambda^2/4}$. The integral gives $1/\tau=$ 3.86 × 10¹² s⁻¹. With $\mu=e\tau/m$, the attempt ends at

$$\mu_{wrong}=$$ 2280 cm²/(V s).

## The symptom

A total potential energy must equal the bare energy plus the energy produced by the charge that the total itself displaces. Apply this check to the attempt at $q=k_F$.

If the total were $U_{\mathbf q}$, the sheet density would change by $\delta N_{\mathbf q}=-\rho_2U_{\mathbf q}$. That density change produces the energy $v\,\delta N_{\mathbf q}=-v\rho_2U_{\mathbf q}$. In the model $v(k_F)\rho_2=$ 2.01, so the sum of bare and induced energies is

$$\left[1-v(k_F)\rho_2\right]U_{\mathbf q}=$$ −1.01 $U_{\mathbf q}$.

The attempt had assumed $U_{\mathbf q}$ itself. The check returns an energy of the opposite sign, so the assumed total is inconsistent.

The contradiction grows without bound at long wavelength. Since $F(0)=1+\lambda=2\varepsilon_s/(\varepsilon_s+\varepsilon_{ox})$ is positive, $v(q)\rho_2$ diverges as $1/q$ when $q\to0$.

## The faulty line

The fault is the line $U^{tot}_{\mathbf q}=\Delta_{\mathbf q}G(q)$. It identifies the bare element with the total one. The expression for $G$ and the form of the rate integral are sound. The missing step is division by $s(q)$, and it applies to the whole of $G$: the electrons respond to the sum of the wall and polarisation energies.

## Mended derivation

**1. The displaced wall.** Introduce $u=z-\Delta(\mathbf r)$, which places the wall at $u=0$. To first order the Hartree energy becomes $V(u)+\Delta V'(u)$. The in-plane derivatives also produce first-order kinetic terms, each containing one factor $\partial_u$. Their intrasubband average vanishes, because $\int_0^\infty\zeta\zeta'\,du=\tfrac12[\zeta^2]_0^\infty=0$. The wall therefore contributes $\Delta_{\mathbf q}\langle V'\rangle$.

Gauss's law gives

$$V'(z)=\frac{e^2}{\varepsilon_s}\left[N_{dep}+N_s\int_z^\infty\zeta^2(z')\,dz'\right].$$

Write $P(z)=\int_z^\infty\zeta^2dz'$. Then $\int_0^\infty\zeta^2P\,dz=-\int_0^\infty P'P\,dz=\tfrac12$, and

$$\langle V'\rangle=\frac{e^2}{\varepsilon_s}\left(N_{dep}+\tfrac12N_s\right).$$

**2. The displaced dielectric boundary.** The unperturbed electrostatic potential near the interface is $-E_sz$ in silicon and $-(\varepsilon_s/\varepsilon_{ox})E_sz$ in the oxide. For one Fourier component, add $A\Delta_{\mathbf q}e^{-qz}$ in silicon and $B\Delta_{\mathbf q}e^{qz}$ in the oxide. Continuity of the potential and of the normal displacement at $z=\Delta$ gives, to first order,

$$A-B=E_s\left(1-\frac{\varepsilon_s}{\varepsilon_{ox}}\right),\qquad \varepsilon_sA=-\varepsilon_{ox}B.$$

Eliminating $B$ yields $A=-\lambda E_s$. Multiplication by the electron charge $-e$ turns this into the energy $+\lambda eE_s\Delta_{\mathbf q}e^{-qz}$. Its subband average contains

$$\int_0^\infty\tfrac12b^3z^2e^{-(b+q)z}\,dz=\left(1+\frac qb\right)^{-3}.$$

Adding the wall and boundary parts proves the formula for $G(q)$.

**3. The interaction in the layer.** Two electrons at depths $z$ and $z'$ interact through

$$\frac{e^2}{2\varepsilon_sq}\left[e^{-q|z-z'|}+\lambda e^{-q(z+z')}\right].$$

The second term is the image contribution. Its coefficient follows from continuity of the potential and displacement at $z=0$, which requires $\varepsilon_s(1-\lambda)=\varepsilon_{ox}(1+\lambda)$. Averaging over $\zeta^2(z)\zeta^2(z')$ gives the two terms of $F(q/b)$.

**4. Screening.** At zero temperature the two-dimensional Lindhard response equals $\rho_2$ for $q\le2k_F$. This range contains every elastic transition on the Fermi circle. Thus $\delta N_{\mathbf q}=-\rho_2U^{tot}_{\mathbf q}$, and

$$U^{tot}_{\mathbf q}=\Delta_{\mathbf q}G(q)+v(q)\,\delta N_{\mathbf q}=\Delta_{\mathbf q}G(q)-v(q)\rho_2U^{tot}_{\mathbf q}.$$

Solving for the total gives $U^{tot}_{\mathbf q}=\Delta_{\mathbf q}G(q)/s(q)$. This replaces the faulty line.

**5. The rate.** Let $\mathcal A$ be the interface area and define $W(q)=\mathcal A\langle|\Delta_{\mathbf q}|^2\rangle$. Fermi's golden rule without intervalley transitions gives

$$\frac1\tau=\frac{2\pi}{\hbar}\int\frac{d^2k'}{4\pi^2}\,W(q)\left[\frac{G(q)}{s(q)}\right]^2(1-\cos\theta)\,\delta(E_{\mathbf k}-E_{\mathbf k'}).$$

The radial integral is $\int k'\,\delta(E_{\mathbf k}-E_{\mathbf k'})\,dk'=m/\hbar^2$. The angular integrand is even in $\theta$, so

$$\frac1\tau=\frac{m}{\pi\hbar^3}\int_0^\pi(1-\cos\theta)\,W(q)\left[\frac{G(q)}{s(q)}\right]^2d\theta.$$

## Size of the error

At $q=k_F$ the screening function is $s=$ 3.01. The total element is 13.5 meV per nm of roughness amplitude, and the attempt overestimates the squared element by a factor of 9.08.

Over the whole Fermi circle the results are:

| Treatment | $1/\tau$ (s⁻¹) | $\mu$ (cm²/(V s)) |
|---|---|---|
| Element left unscreened (wrong) | 3.86 × 10¹² | 2280 |
| Whole element divided by $s(q)$ | 9.52 × 10¹¹ | 9240 |

The slip makes the model's scattering rate too large, and its mobility too small, by a factor of 4.05. The rms roughness cancels from this factor, because both rates are proportional to $\Delta_{rms}^2$.

The direction of the error holds at every scattering angle $0<\theta\le\pi$. The first term of $F(x)$ exceeds $(1+x)^{-6}$ for $x>0$, while $|\lambda|<1$. Hence $F>0$ and $s>1$.

The reversed polarisation sign has a separate effect. For this contact $G$ stays positive and below the Prange–Nee term at every $q$, since $\lambda<0$ and $N_{dep}+\tfrac12N_s+\lambda(N_{dep}+N_s)>0$. Omitting the polarisation term while retaining the same $s(q)$ would raise the rate by a factor of 1.45. The reversed sign thus reduces roughness scattering in the model, and screening reduces it further.